# Saturation of resonant loss from tunnelling systems in amorphous dielectrics: a program that tests the result

```python
# Result under test: resonant dielectric loss of tunnelling two-level systems (TLS)
#   tan(delta) = 4 pi^2 P0 p^2/(3 eps_r) * tanh(omega/2T) * f(F/F1),
#   F1 = 1/(p sqrt(T1m T2)),  f(x) = 3/(2x^2) [sqrt(1+x^2) - asinh(x)/x]
# in atomic units (hbar = e = m_e = 4 pi eps0 = 1, T is an energy).
# H = (Delta sigma_z + Delta0 sigma_x)/2 - p u F cos(omega t) sigma_z, u = cos(theta)
# density of TLS: P0 dDelta dDelta0/Delta0 with Delta >= 0
# eps = splitting, s = Delta0/eps, T1 = T1m/s^2, T2 = common dephasing time.
# For one common |u| the field factor is 1/sqrt(1+(u F/F1)^2).
import numpy as np
from scipy import constants as const
from scipy.integrate import quad


def f_iso(x):
    return 1.5 / x**2 * (np.sqrt(1 + x**2) - np.arcsinh(x) / x)


def gauss(n, a, b):
    nodes, weights = np.polynomial.legendre.leggauss(n)
    return 0.5*(b - a)*nodes + 0.5*(b + a), 0.5*(b - a)*weights


sz = np.diag([1.0, -1.0])
sx = np.array([[0.0, 1.0], [1.0, 0.0]])

# --- matrix elements and static response from diagonalization ---
D, D0, temp = 0.7, 0.4, 0.3
e = np.hypot(D, D0)
vals, vec = np.linalg.eigh(0.5*(D*sz + D0*sx))
dip = vec.T @ sz @ vec
assert abs(dip[0, 1]**2 - (D0/e)**2) < 1e-12
assert abs(dip[0, 0]**2 - (D/e)**2) < 1e-12


def thermal_dipole(field):
    en, v = np.linalg.eigh(0.5*(D*sz + D0*sx) - field*sz)
    w = np.exp(-(en - en[0])/temp)
    return np.sum(w*np.diag(v.T @ sz @ v))/w.sum()


chi_num = (thermal_dipole(1e-4) - thermal_dipole(-1e-4))/2e-4
chi_relax = (D/e)**2/temp/np.cosh(e/2/temp)**2
chi_reson = 2*(D0/e)**2*np.tanh(e/2/temp)/e
assert abs(chi_num/(chi_relax + chi_reson) - 1) < 1e-5

# --- phonon rate: thermal factor from a rate matrix, cube law from mode count ---
levels = np.arange(400)
boltz = np.exp(-levels*e/temp)
n_ph = np.sum(levels*boltz)/boltz.sum()
rates = np.array([[-n_ph, n_ph + 1], [n_ph, -n_ph - 1]])
decay = np.max(-np.linalg.eigvals(rates).real)
assert abs(decay*np.tanh(e/2/temp) - 1) < 1e-9
ax = np.arange(-64, 65)
k = np.sqrt(ax[:, None, None]**2 + ax[None, :, None]**2 + ax[None, None, :]**2)


def strain_sum(lo, hi):
    # strain squared of a mode goes as k^2/omega_k, that is as k
    return k[(k >= lo) & (k < hi)].sum()/(hi - lo)


phonon_ratio = strain_sum(60, 64)/strain_sum(30, 32)
assert abs(phonon_ratio/8 - 1) < 0.02  # lattice-count noise
del k


# --- one TLS: laboratory-frame Bloch equations by harmonic balance ---
def absorbed_power(eps, s, F, T1, T2, T, omega=1.0, nh=3):
    """Cycle average of F(t) d(dipole)/dt, full drive, p u = 1."""
    eps = np.atleast_1d(eps)
    c = np.sqrt(1 - s*s)
    a, b = -2*F*c, -2*F*s
    drive = np.array([[0, -a, 0], [a, 0, -b], [0, b, 0]])
    size = 3*(2*nh + 1)
    M = np.zeros((len(eps), size, size), complex)
    for j in range(2*nh + 1):
        i = 3*j
        for q, rate in enumerate((1/T2, 1/T2, 1/T1)):
            M[:, i+q, i+q] = 1j*(j - nh)*omega + rate
        M[:, i, i+1] = eps
        M[:, i+1, i] = -eps
        for m in (j - 1, j + 1):
            if 0 <= m <= 2*nh:
                M[:, i:i+3, 3*m:3*m+3] -= 0.5*drive
    rhs = np.zeros((len(eps), size, 1), complex)
    rhs[:, 3*nh+2, 0] = -np.tanh(eps/2/T)/T1
    sol = np.linalg.solve(M, rhs)[:, :, 0]
    first = 3*(nh + 1)
    return -F*omega*(c*sol[:, first+2] + s*sol[:, first]).imag


T1, T2, T, s = 1500.0, 1000.0, 0.4, 0.6
bloch_ratios = []
for S in (0.1, 4.0, 25.0):
    F = np.sqrt(S/(T1*T2))/s
    rabi = F*s
    d = 2/T2
    point = absorbed_power(1 + d, s, F, T1, T2, T)[0]
    line = 0.5*rabi**2*T2*np.tanh((1+d)/2/T)/(1 + (d*T2)**2 + S)
    assert abs(point/line - 1) < 0.01  # non-rotating terms
    g = np.sqrt(1 + S)/T2
    phi, w = gauss(400, -np.arctan(0.8/g), np.arctan(0.8/g))
    power = absorbed_power(1 + g*np.tan(phi), s, F, T1, T2, T)
    area = np.sum(w*power*g/np.cos(phi)**2)
    law = 0.5*np.pi*rabi**2*np.tanh(0.5/T)/np.sqrt(1 + S)
    bloch_ratios.append(area/law)
    assert abs(area/law - 1) < 0.01  # cut Lorentzian tails


# --- ensemble: direct sum over Delta, ln Delta0 and orientation ---
def ensemble_loss(x, T, T1m=200.0, T2=200.0):
    F = x/np.sqrt(T1m*T2)
    delta = np.linspace(0, 2, 1001)[:, None]
    logd0 = np.linspace(np.log(0.01), np.log(2), 2100)[None, :]
    eps = np.sqrt(delta**2 + np.exp(2*logd0))
    s2 = np.exp(2*logd0)/eps**2
    thermal = np.tanh(eps/2/T)
    detune = ((eps - 1)*T2)**2
    total = 0.0
    for u, w in zip(*gauss(8, 0, 1)):
        rabi2 = (F*u)**2*s2
        y = 0.5*rabi2*T2*thermal/(1 + detune + rabi2*(T1m/s2)*T2)
        inner = np.trapezoid(y, delta[:, 0], axis=0) if hasattr(
            np, "trapezoid") else np.trapz(y, delta[:, 0], axis=0)
        step = logd0[0, 1] - logd0[0, 0]
        total += w*step*(inner.sum() - 0.5*(inner[0] + inner[-1]))
    return 8*np.pi*total/F**2


ensemble_ratios = []
for x, T in ((0.05, 0.3), (3.0, 1.0)):
    law = 4*np.pi**2/3*np.tanh(0.5/T)*f_iso(x)
    ensemble_ratios.append(ensemble_loss(x, T)/law)
    assert abs(ensemble_ratios[-1] - 1) < 0.02  # finite width over omega

# --- orientation average, its limits, and the simple root ---
for x in (0.3, 2.0, 20.0):
    num = quad(lambda u: 3*u*u/np.sqrt(1 + (x*u)**2), 0, 1)[0]
    assert abs(num/f_iso(x) - 1) < 1e-8
assert abs((1 - f_iso(0.02))/0.02**2 - 0.3) < 1e-3
assert abs(f_iso(1e3)*1e3 - 1.5) < 1e-3
xs = np.logspace(-2, 3, 2001)
dev = 1/np.sqrt(1 + (xs/1.5)**2)/f_iso(xs) - 1
i_max = np.argmax(np.abs(dev))
assert abs(dev[i_max]) < 0.07


# --- other dephasing regime: T2 = 2 T1 for every TLS ---
def f_lifetime(X):
    u, wu = gauss(200, 0, 1)
    ph, wp = gauss(200, 0, np.pi/2)
    s2 = np.sin(ph)[None, :]**2
    y2 = (X*u[:, None])**2
    return np.sum(3*wu[:, None]*u[:, None]**2*wp*s2/np.sqrt(s2 + y2))


life_tail = 1e3*f_lifetime(1e3)
assert abs(life_tail/(3*np.pi/8) - 1) < 1e-3
xl = np.logspace(-1, 2, 200)
fl = np.array([f_lifetime(X) for X in xl])
dev_life = 1/np.sqrt(1 + (xl/(3*np.pi/8))**2)/fl - 1
j_max = np.argmax(np.abs(dev_life))

# --- worked example: rough parameters of a deposited amorphous SiO2 film ---
pc = const.physical_constants
a0_nm = pc["Bohr radius"][0]*1e9
ha_ev = pc["Hartree energy in eV"][0]
t_au = pc["atomic unit of time"][0]
field_au = pc["atomic unit of electric field"][0]/100  # V/cm
kelvin = pc["kelvin-hartree relationship"][0]
freq, eps_r = 6e9, 3.9
p_enm, P0_evnm = 0.02, 0.5
T1_s, T2_s = 1e-6, 0.3e-6
film_nm, side_um = 200.0, 100.0
kapitza = 1e-3      # K^4 m^2/W, rough boundary resistance times T^3
breakdown = 10.0    # MV/cm, rough
omega = 2*np.pi*freq*t_au
p = p_enm/a0_nm
P0 = P0_evnm*ha_ev*a0_nm**3
tan0 = 4*np.pi**2*P0*p**2/(3*eps_r)
p_si = p_enm*1e-9*const.e
P0_si = P0_evnm/const.e*1e27
assert abs(np.pi*P0_si*p_si**2/(3*const.epsilon_0*eps_r)/tan0 - 1) < 1e-6


def thermal(TK):
    return np.tanh(omega/(2*kelvin*TK))


def F1_field(TK):
    t1 = T1_s*thermal(TK)/t_au
    return field_au/(p*np.sqrt(t1*T2_s/t_au))


def loss(field, TK):
    return tan0*thermal(TK)*f_iso(field/F1_field(TK))


print("Bloch/law, S=0.1, 4, 25:", *["%.4f" % r for r in bloch_ratios])
print("ensemble/law, x=0.05, 3:", *["%.4f" % r for r in ensemble_ratios])
print("phonon rate ratio, doubled energy: %.3f" % phonon_ratio)
print("simple root, Ec=1.5 F1: max error %.2f %% at F/F1=%.2f"
      % (100*dev[i_max], xs[i_max]))
print("T2=2T1 case: tail coefficient %.4f" % life_tail)
print("T2=2T1 case: root error max %.1f %% at X=%.2f"
      % (100*dev_life[j_max], xl[j_max]))
print("frequency %.1f GHz, eps_r %.1f" % (freq/1e9, eps_r))
print("photon energy %.3e eV" % (omega*ha_ev))
print("dipole p %.3f e nm, P0 %.2f /(eV nm^3)" % (p_enm, P0_evnm))
print("T1m (low T) %.2f us, T2 %.2f us" % (T1_s*1e6, T2_s*1e6))
print("p = %.4f a.u., P0 = %.4e a.u." % (p, P0))
print("intrinsic loss tangent %.3e" % tan0)
print("F1 at 20 mK %.4f V/cm" % F1_field(0.02))
print("Ec = 1.5 F1 at 20 mK %.4f V/cm = %.3e MV/cm"
      % (1.5*F1_field(0.02), 1.5e-6*F1_field(0.02)))
print("weak-field limit (F -> 0):")
for TK in (0.02, 0.05, 0.1, 0.2):
    print("T %3.0f mK: tanh %.4f, tan(delta) %.3e"
          % (TK*1e3, thermal(TK), tan0*thermal(TK)))
print("at 20 mK, isotropic law and simple root:")
for field in (0.01, 0.1, 1.0, 10.0, 100.0):
    root = tan0*thermal(0.02)/np.hypot(1, field/(1.5*F1_field(0.02)))
    print("F %6.2f V/cm: tan(delta) %.3e, root %.3e"
          % (field, loss(field, 0.02), root))
strong = loss(100, 0.2)/loss(100, 0.02)
weak = thermal(0.2)/thermal(0.02)
assert abs(strong/np.sqrt(weak) - 1) < 0.01
print("loss ratio 200 mK/20 mK: weak %.4f, 100 V/cm %.4f" % (weak, strong))

# --- sizes of neglected effects for the same film ---
x_top = 100/F1_field(0.02)
W = 2*np.pi*freq*T2_s


def band(r):
    th = np.tanh(r*omega/(2*kelvin*0.02))/thermal(0.02)
    return W*th/(1 + ((r - 1)*W)**2 + x_top**2*th/r**3)


width = np.hypot(1, x_top)/W
area = sum(quad(band, lo, hi, limit=400)[0] for lo, hi in
           ((0.2, 1-5*width), (1-5*width, 1), (1, 1+5*width), (1+5*width, 1.8)))
band_error = area*np.hypot(1, x_top)/np.pi - 1


def relaxation_ratio(TK):
    """Relaxation loss over unsaturated resonant loss."""
    T = kelvin*TK
    en, we = gauss(200, 0, 40*T)
    ph, wp = gauss(100, 0, np.pi/2)
    wt1 = omega*T1_s/t_au*(omega/en)**3*np.tanh(en/2/T)
    a = wt1[:, None]
    sn = np.sin(ph)[None, :]
    inner = np.sum(wp*np.cos(ph)**2*sn*a/(sn**4 + a*a), axis=1)
    return np.sum(we*inner/np.cosh(en/2/T)**2)/T/(np.pi*thermal(TK))


heat = (0.5*2*np.pi*freq*const.epsilon_0*eps_r*loss(100, 0.02)
        * (100*100)**2*film_nm*1e-9)
T_hot = (0.02**4 + 4*kapitza*heat)**0.25
volume = film_nm*(side_um*1e3)**2
count = P0_evnm*volume*np.pi*const.hbar/const.e/T2_s
print("neglected effects:")
print("100 V/cm, dipoles along field: half width/omega %.4f" % width)
print("100 V/cm, dipoles along field: finite-band change %.2f %%" % (100*band_error))
print("100 V/cm: splitting modulation/photon energy %.4f"
      % (2*p*100/field_au/omega))
print("relaxation/resonant, weak: 20 mK %.2e, 200 mK %.2e"
      % (relaxation_ratio(0.02), relaxation_ratio(0.2)))
print("relaxation/resonant, 200 mK, 100 V/cm: %.2e"
      % (relaxation_ratio(0.2)/f_iso(100/F1_field(0.2))))
print("film %.0f nm, boundary R T^3 %.0e K^4 m^2/W" % (film_nm, kapitza))
print("100 V/cm: heat %.2e W/m^2, film at %.1f mK" % (heat, T_hot*1e3))
print("tanh at that temperature %.5f" % thermal(T_hot))
print("effective TLS number (weight s*s) in weak-field line, %.0f um square: %.0f, scatter ~%.1f %%"
      % (side_um, count, 100/np.sqrt(count)))
print("100 V/cm over rough breakdown %.0f MV/cm: %.1e"
      % (breakdown, 1e-4/breakdown))
print("tanh factor extrapolated to 300 K: %.2e" % thermal(300))
print("success")
```

Running it gives:

```
Bloch/law, S=0.1, 4, 25: 0.9988 0.9975 0.9942
ensemble/law, x=0.05, 3: 0.9958 0.9923
phonon rate ratio, doubled energy: 8.042
simple root, Ec=1.5 F1: max error 5.67 % at F/F1=1.93
T2=2T1 case: tail coefficient 1.1781
T2=2T1 case: root error max 8.9 % at X=1.22
frequency 6.0 GHz, eps_r 3.9
photon energy 2.481e-05 eV
dipole p 0.020 e nm, P0 0.50 /(eV nm^3)
T1m (low T) 1.00 us, T2 0.30 us
p = 0.3779 a.u., P0 = 2.0162e-03 a.u.
intrinsic loss tangent 9.718e-04
F1 at 20 mK 0.6009 V/cm
Ec = 1.5 F1 at 20 mK 0.9013 V/cm = 9.013e-07 MV/cm
weak-field limit (F -> 0):
T  20 mK: tanh 1.0000, tan(delta) 9.718e-04
T  50 mK: tanh 0.9937, tan(delta) 9.656e-04
T 100 mK: tanh 0.8937, tan(delta) 8.684e-04
T 200 mK: tanh 0.6168, tan(delta) 5.994e-04
at 20 mK, isotropic law and simple root:
F   0.01 V/cm: tan(delta) 9.717e-04, root 9.717e-04
F   0.10 V/cm: tan(delta) 9.638e-04, root 9.658e-04
F   1.00 V/cm: tan(delta) 6.162e-04, root 6.506e-04
F  10.00 V/cm: tan(delta) 8.663e-05, root 8.723e-05
F 100.00 V/cm: tan(delta) 8.757e-06, root 8.758e-06
loss ratio 200 mK/20 mK: weak 0.6168, 100 V/cm 0.7853
neglected effects:
100 V/cm, dipoles along field: half width/omega 0.0147
100 V/cm, dipoles along field: finite-band change -1.22 %
100 V/cm: splitting modulation/photon energy 0.0161
relaxation/resonant, weak: 20 mK 2.30e-08, 200 mK 3.72e-05
relaxation/resonant, 200 mK, 100 V/cm: 3.25e-03
film 200 nm, boundary R T^3 1e-03 K^4 m^2/W
100 V/cm: heat 1.14e-04 W/m^2, film at 28.0 mK
tanh at that temperature 0.99993
effective TLS number (weight s*s) in weak-field line, 100 um square: 6893, scatter ~1.2 %
100 V/cm over rough breakdown 10 MV/cm: 1.0e-05
tanh factor extrapolated to 300 K: 4.80e-04
success
```
